\section*{Can an LED photon carry more energy than charge times voltage?}

\section{A voltage that seems too small}

Suppose a light-emitting diode with a band gap of $0.80$ eV glows at an applied voltage of $0.70$ V. Someone who holds that a photon can carry at most the electron charge times the voltage must reject the observation, or invent a hidden source of voltage. The same rule spoils a thermal design. It leaves no room for an injected electron to take up heat on balance, while the idealized diode treated below draws about $7$ kW/m$^2$ of heat from its surroundings at this voltage.

The belief deserves a fair statement. Let $q>0$ be the elementary charge and $V$ the forward voltage. The supply does work $qV$ on each electron that passes through the diode. One electron recombines with one hole and makes one photon of energy $E$. Energy is conserved, so, it is said, $E\le qV$.

The argument tempts because it works elsewhere. When an electron starts nearly at rest in vacuum, falls through an electrostatic potential difference $V$ and gives all its kinetic energy to one photon, $qV$ is the upper limit apart from the small thermal energy at the start. There the electron has no partner in energy exchange during its flight. In an LED it has one: electrons and holes exchange phonons with the lattice all the way from the contacts to the place of recombination. The inequality leaves this exchange out of the energy balance.

\section{What the voltage fixes}

Let $F_n$ and $F_p$ be the quasi-Fermi levels of electrons and holes, and $\Delta\mu=F_n-F_p$ their splitting. I first assume no voltage loss in transport, so $\Delta\mu=qV$. A photon is made when an electron at energy $E_e$ drops into an empty valence state at $E_h$. Adding and subtracting the quasi-Fermi levels gives
\begin{equation}
E=E_e-E_h=\underbrace{(F_n-F_p)}_{qV}+(E_e-F_n)+(F_p-E_h).
\label{pair}
\end{equation}
The first term is work. A quasi-Fermi level is the free energy needed to add an electron at fixed temperature, not the energy of the state in which that electron is later found. The two brackets are the differences between energy and free energy, and with thermalized carriers they are supplied as heat. One bracket may be negative, for instance when an electron recombines from below $F_n$ in a heavily filled band. Their sum is $E-qV$, which is positive for every photon if $qV$ lies below the gap $E_g$ and emission starts at $E_g$.

If transport does cost voltage, then $\Delta\mu<qV$. Recombination at energy $E$ then takes up heat $E-\Delta\mu$, and transport releases $qV-\Delta\mu$. The difference is again $E-qV$. The overall balance is unchanged, although the light is weaker because it depends on the smaller $\Delta\mu$.

\section{How much light there is above $qV$}

Conservation permits such photons; statistics must say how many appear. Let carriers and lattice share the temperature $T$, and define
\begin{equation}
a=\frac{E_e-F_n}{kT},\quad b=\frac{E_h-F_p}{kT},\quad
f_c=\frac1{e^a+1},\quad f_v=\frac1{e^b+1}.
\end{equation}
Here $f_c$ and $f_v$ are the electron occupations of the upper and lower state. For a light mode holding $n$ photons, emission is proportional to $f_c(1-f_v)(1+n)$ and absorption to $f_v(1-f_c)n$, with the same coefficient. Their difference is
\begin{equation}
f_c(1-f_v)(1+n)-f_v(1-f_c)n=f_c(1-f_v)-(f_v-f_c)n,
\end{equation}
since the products $f_cf_v$ multiplying $n$ cancel. Along a ray inside the emitter, $n$ therefore relaxes toward the value at which this vanishes,
\begin{align}
n_\mu&=\frac{f_c(1-f_v)}{f_v-f_c}
=\frac{e^b/[(e^a+1)(e^b+1)]}{(e^a-e^b)/[(e^a+1)(e^b+1)]}\nonumber\\
&=\frac1{e^{a-b}-1}=\frac1{e^{(E-\Delta\mu)/kT}-1}.
\label{bose}
\end{align}
The result depends on $E$ but not on how $E$ is divided between electron and hole, so all transitions at one photon energy agree on it. The relaxation requires $f_v>f_c$, that is $E>\Delta\mu$.

Take a planar emitter with a perfect back mirror, absorptivity one above $E_g$ and zero below, and $qV<E_g$. Absorptivity one means that a ray leaves with the full occupation $n_\mu$. Outside, the density of modes per unit energy and solid angle is $2E^2/(h^3c^3)$, including two polarizations. The flux through the surface brings a factor $c\cos\theta$, and $\int\cos\theta\,d\Omega=\pi$ over the hemisphere. The photon and energy fluxes per area are thus
\begin{align}
N(\Delta\mu)&=\frac{2\pi}{h^3c^2}\int_{E_g}^\infty
\frac{E^2\,dE}{e^{(E-\Delta\mu)/kT}-1},\\
U(\Delta\mu)&=\frac{2\pi}{h^3c^2}\int_{E_g}^\infty
\frac{E^3\,dE}{e^{(E-\Delta\mu)/kT}-1}.
\end{align}
With $E_g=\Delta\mu=0$ the second integral must be black-body emission. At $300$ K its numerical value is $459.30$ W/m$^2$, in agreement with the Stefan--Boltzmann law.

When $E_g-qV\gg kT$, the $-1$ in the denominators can be dropped. Write $\varepsilon=kT$ and $E=E_g+\varepsilon t$, and use $\int_0^\infty t^m e^{-t}dt=m!$. Then
\begin{align}
N&\simeq\frac{2\pi\varepsilon}{h^3c^2}\,e^{(qV-E_g)/\varepsilon}
\int_0^\infty(E_g+\varepsilon t)^2e^{-t}dt\nonumber\\
&=\frac{2\pi\varepsilon}{h^3c^2}\,e^{(qV-E_g)/\varepsilon}
\left(E_g^2+2E_g\varepsilon+2\varepsilon^2\right).
\label{N}
\end{align}
The energy flux has the same prefactor and the cube in place of the square, so the mean photon energy is
\begin{equation}
\langle E\rangle=\frac{U}{N}\simeq
\frac{E_g^3+3E_g^2\varepsilon+6E_g\varepsilon^2+6\varepsilon^3}
{E_g^2+2E_g\varepsilon+2\varepsilon^2}
\simeq E_g+\varepsilon+\frac{2\varepsilon^2}{E_g}.
\label{mean}
\end{equation}
The last form keeps terms through second order in $\varepsilon/E_g$. The voltage has dropped out: in this limit it sets the number of photons and leaves their mean energy alone. A lower voltage does not push the photon energy down to $qV$; it makes photons exponentially rarer.

For a model emitter with $E_g=0.80$ eV at $T=300$ K, $\varepsilon=0.02585$ eV and Eq.~(\ref{mean}) gives $\langle E\rangle=0.8275$ eV. The full integrals at $0.70$ V give $0.8274$ eV. The slight decrease comes from the dropped $-1$, which raises the occupation most at the lowest photon energies. The heat per photon is
\begin{equation}
\langle E\rangle-qV=0.8274-0.7000=0.1274\ \text{eV}
=2.04\times10^{-20}\ \text{J}.
\end{equation}
Since emission starts at $0.80$ eV, every photon in this model exceeds $qV$ by at least $0.10$ eV. These are not rare events in a tail of the spectrum.

\section{Following the heat}

The temperature dependence of the light bears the mark of this heat. Hold $V$ and $E_g$ fixed and let $\beta=1/kT$. In the Boltzmann limit
\begin{equation}
N\propto\int_{E_g}^{\infty}E^2e^{-\beta(E-qV)}dE,
\end{equation}
and differentiation under the integral gives
\begin{equation}
-\frac{d\ln N}{d\beta}
=\frac{\int E^2(E-qV)e^{-\beta(E-qV)}dE}
{\int E^2e^{-\beta(E-qV)}dE}
=\langle E\rangle-qV.
\end{equation}
In this limit the activation energy of the emitted flux is the heat per photon. Closer to the gap the full occupation adds a factor $1+n_\mu$ to the average and the slope exceeds the heat per photon, by about $0.001$ eV at $0.70$ V. At $0.50$ V, a finite difference in temperature and the mean photon energy both give $0.3275$ eV. In a real diode the gap usually shrinks on warming, which steepens the measured slope. A shift of $-0.3$ meV/K adds about $0.08$ eV here, and this part must be subtracted before the slope is read as heat per photon.

An activation energy is indirect evidence, so it helps to count phonons in a simple case. Let an electron start at the contact Fermi level and climb a ladder of rungs spaced by $\delta$. Rung $i$ has population $p_i$, with $p_0=1$ held fixed by the contact. Phonon emission takes an electron down one rung at rate $\nu$; phonon absorption takes it up at rate $\nu e^{-\delta/kT}$, as detailed balance requires. Light is emitted from rung $i$ at rate $r_i$, which vanishes below an onset. The hole is taken to sit at $F_p$, so a photon from rung $i$ has energy $qV+i\delta$. The net upward flow into rung $i$ is
\begin{equation}
j_i=\nu e^{-\delta/kT}p_{i-1}-\nu p_i .
\end{equation}
In steady state $j_i-j_{i+1}=r_ip_i$, with no flow beyond the top rung. Summing from rung $i$ upward gives $j_i=\sum_{m\ge i}r_mp_m$. Each net upward step takes $\delta$ from the lattice, so the heat per unit time is
\begin{equation}
\delta\sum_{i\ge1}j_i
=\delta\sum_{i\ge1}\sum_{m\ge i}r_mp_m
=\sum_{m\ge1}(m\delta)\,r_mp_m .
\end{equation}
The last step holds because the term with index $m$ occurs once for each $i=1,\ldots,m$. The right side is the rate at which light carries away energy above $qV$.

With $\delta=0.02$ eV, onset at $0.10$ eV, $\nu=10^{12}$ s$^{-1}$ and a photon rate of $10^8$ s$^{-1}$, the solved rate equations give $0.1171$ eV of phonon heat per photon. The mean photon excess over $qV$ is the same, and so, to this accuracy, is the activation energy. If phonon absorption is switched off, $j_1=-\nu p_1\le0$. But $j_1$ is also the total photon rate, which cannot be negative, so it is zero. In this ladder, without heat from the lattice there is no light.

\section{Why this is not free energy from heat}

A second objection now arises: a device that turns room heat into light seems to break the second law. It would if the light carried no entropy. A mode with occupation $n$ carries
\begin{equation}
s=k\left[(1+n)\ln(1+n)-n\ln n\right]
=k\left[\ln(1+n)+n\ln\frac{1+n}{n}\right].
\end{equation}
Let $\mu=\Delta\mu$ and $x=(E-\mu)/kT$. Equation~(\ref{bose}) gives $(1+n)/n=e^x$ and $1+n=1/(1-e^{-x})$. Hence
\begin{equation}
Ts=(E-\mu)n-kT\ln(1-e^{-x}).
\end{equation}
Summing over the outgoing modes with weight $g(E)=2\pi E^2/(h^3c^2)$ yields the entropy flux $S$:
\begin{equation}
TS=U-\mu N+\Phi,\qquad
\Phi(\mu)=-kT\int_{E_g}^{\infty}g(E)\ln(1-e^{-x})\,dE .
\end{equation}
Since $dx/d\mu=-1/kT$, the derivative of $-kT\ln(1-e^{-x})$ with respect to $\mu$ is $e^{-x}/(1-e^{-x})=n$, so $d\Phi/d\mu=N$.

Let the surroundings also be at $T$. They send in radiation with fluxes $N_0,U_0,S_0$, the values at $\mu=0$. If all recombination is radiative, the work per area and time is $\mu(N-N_0)$, and the heat drawn from the lattice is $Q=U-U_0-\mu(N-N_0)$. The entropy produced, multiplied by $T$, is then
\begin{align}
T(S-S_0)-Q
&=-\mu N+\Phi(\mu)-\Phi(0)+\mu(N-N_0)\nonumber\\
&=\Phi(\mu)-\Phi(0)-\mu N_0\nonumber\\
&=\int_0^{\mu}\left[N(\mu')-N_0\right]d\mu'\ge0 .
\label{second}
\end{align}
The sign follows because $N$ grows with $\mu$. The light takes away at least the entropy that the heat brought in.

In the Boltzmann limit $N=N_0e^{\mu/kT}$, and the integral is $kT(N-N_0)-\mu N_0$. For $\mu\gg kT$ this is about $kT$ per net photon. For $\mu\ll kT$, expansion to second order gives $N_0\mu^2/(2kT)$. The heat drawn is of first order in $\mu$, so the process approaches reversibility at small bias, while its output goes to zero.

At $0.70$ V the purely radiative emitter draws $7515$ W/m$^2$ of heat, and $T$ times the net entropy flux is $9032$ W/m$^2$. The surplus is $1517$ W/m$^2$, or $0.995\,k$ of entropy per photon. The shortfall from one comes from the Bose correction. Expanding $\Phi$ and $N$ in powers of $e^{-x}$ gives a ratio $\Phi/(kTN)\simeq1-\frac14e^{-(E_g-qV)/kT}\simeq0.995$, if $g$ is treated as constant near the gap.

\section{An LED can emit such photons and still heat up}

It would be another mistake to conclude that every LED with $E>qV$ is a refrigerator. Some electrons recombine without light and return their energy to the lattice. If $J$ is the total current density, the steady-state energy balance is
\begin{equation}
VJ+U_0+Q=U .
\end{equation}
Define $\eta=q(N-N_0)/J$, the net number of escaping photons per injected electron, and let $\langle E\rangle=(U-U_0)/(N-N_0)$. In the Boltzmann limit this is the mean in Eq.~(\ref{mean}), because $N$ and $U$ grow by the same factor $e^{qV/kT}$. Solving for $Q$ and dividing by the electron flux $J/q$ gives
\begin{equation}
\frac{qQ}{J}=\eta\langle E\rangle-qV .
\label{net}
\end{equation}
The device cools if $\eta>qV/\langle E\rangle$. At $0.70$ V the threshold is $0.7000/0.8274=0.846$.

Let the nonradiative current be $J_n(e^{qV/2kT}-1)$ with $J_n=1.0\times10^{-3}$ A/m$^2$, and write $J_r=qN_0$. In the Boltzmann limit the radiative current is $J_r(e^{qV/kT}-1)$. Since $e^{2y}-1=(e^y-1)(e^y+1)$,
\begin{equation}
\frac{\eta}{1-\eta}=\frac{J_r(e^{qV/kT}-1)}{J_n(e^{qV/2kT}-1)}
=\frac{J_r}{J_n}\left(1+e^{qV/2kT}\right).
\label{eta}
\end{equation}
So $\eta$ rises with bias, from a nonzero value at $V\to0$:
\begin{equation}
\eta_0=\frac{2J_r}{J_n+2J_r}=\frac{J_r}{J_r+J_n/2}.
\end{equation}
Here $J_r=1.016\times10^{-7}$ A/m$^2$ and $\eta_0=2.03\times10^{-4}$. This diode is very inefficient at small bias, yet Eq.~(\ref{net}) predicts cooling there, because the work $qV$ can be made smaller than $\eta_0\langle E\rangle$. The crossing is near
\begin{equation}
V\simeq\frac{\eta_0\langle E\rangle}{q}
=2.03\times10^{-4}\times0.8275\ \text{V}=0.168\ \text{mV}.
\end{equation}
The full flux integrals also place it at $0.168$ mV. Scanning them from $10^{-5}$ to $0.75$ V shows one further sign change, at $0.496$ V. There Eq.~(\ref{eta}) gives $\eta\simeq0.60$, which equals $0.496/0.8275$. Three voltages show the regimes:

\begin{center}
\begin{tabular}{llll}
$V$ & $\eta$ & $qQ/J$ (eV) & $Q$ (W/m$^2$)\\
$0.10$ mV & $2.03\times10^{-4}$ & $+6.8\times10^{-5}$ & $+1.3\times10^{-10}$\\
$0.30$ V & $0.033$ & $-0.273$ & $-0.093$\\
$0.70$ V & $0.987$ & $+0.117$ & $+6984$
\end{tabular}
\end{center}

In all three rows every photon has more energy than $qV$. At $0.30$ V the mean excess is even larger than at $0.70$ V, about $0.53$ eV, but one electron in thirty yields a photon and the diode warms. At $0.70$ V the supply delivers $41.8$ kW/m$^2$ and the light carries away $48.8$ kW/m$^2$. The ratio is $1.17$, and the missing $7.0$ kW/m$^2$ is lattice heat. At $0.10$ mV the ratio is larger, $3.26/1.94=1.68$, but the cooling is far too weak to be of use. Further values are in the numerical output.

\section{Where the explanation stops}

Lattice heat pays for the excess when carriers are thermalized with the lattice and no other source feeds them. In an Auger process, one pair can recombine and hand its energy to a third carrier. If that carrier then emits an energetic photon, the electrical work done on two electrons has contributed to one photon. Hot-carrier injection and optical pumping can also supply energy. A photon with $E>qV$ is therefore compatible with energy conservation, but taken alone it does not identify the source.

The cooling figures rest on further idealizations: all light made in excess of absorption escapes, series resistance and Auger losses are absent, and heat flows in fast enough to hold $T$ at $300$ K. The neglect of Auger losses is a severe idealization for so small a gap. With carrier masses like those of InGaAs (about $0.041$ electron masses for electrons and $0.45$ for heavy holes, which puts $F_n$ at the conduction band edge), $0.70$ V corresponds to about $1.6\times10^{17}$ electrons and holes per cm$^3$. In a layer $1$ $\mu$m thick, an Auger coefficient of $10^{-28}$ cm$^6$/s would then give a loss current about as large as the radiative one. The efficiency would fall to about one half, far below the threshold of $0.846$, and the cooling at $0.70$ V would become heating. A planar layer this thin also has an absorptivity well below one near the gap, so its radiative current is smaller than in the model and its efficiency lower still. The chosen $J_n$ is also favorable: in the same layer it requires carrier lifetimes of tens of microseconds. A resistance raises $V$ at a given current; trapped light that ends in parasitic absorption lowers $\eta$. Both make the right side of Eq.~(\ref{net}) smaller and can turn cooling into heating. For $qV$ above $E_g$, part of the spectrum has $E<\Delta\mu$, absorption turns into gain, and the assumption of absorptivity one fails.

Within its regime, the correct statement replaces the inequality $E\le qV$ by a balance. The supply pays $qV$ per electron, the lattice pays $E-qV$ for each radiative event, and each nonradiative event releases $qV$ to the lattice as heat.

\section*{Computed values}
\begin{verbatim}
temperature: 300 K
thermal energy kT: 0.02585 eV
gap: 0.80 eV
main voltage: 0.70 V
nonradiative prefactor J_n: 1.0e-03 A/m^2
black-body check, computed flux: 459.30 W/m^2
black-body check, sigma T^4: 459.30 W/m^2
mean photon energy, Boltzmann formula: 0.82752 eV
mean photon energy at main voltage: 0.82737 eV
mean photon energy at main voltage: 1.3256e-19 J
heat per photon at main voltage: 0.12737 eV
heat per photon at main voltage: 2.0408e-20 J
threshold photons per electron: 0.8460
heat per photon at 0.50 V: 0.32752 eV
activation energy of light at 0.50 V: 0.32752 eV
ladder rung: 0.02 eV
ladder emission onset: 0.10 eV
ladder phonon rate: 1.0e+12 1/s
ladder photon rate: 1.0e+08 1/s
ladder photon energy minus qV: 0.11712 eV
ladder phonon heat per photon: 0.11712 eV
ladder activation energy: 0.11711 eV
ideal device, heat drawn: 7514.95 W/m^2
ideal device, T times net entropy flux: 9032.41 W/m^2
ideal device, T times entropy production: 1517.45 W/m^2
entropy production per photon: 0.9949 k
radiative saturation current: 1.0161e-07 A/m^2
low-bias photons per electron: 2.0317e-04
lower heat sign change: 0.16841 mV
lower sign change, closed form: 0.16813 mV
upper heat sign change: 0.49629 V
upper sign change, closed form: 0.49629 V
bias 0.0001 V: radiative current 3.9380e-10 A/m^2
bias 0.0001 V: total current 1.9364e-06 A/m^2
bias 0.0001 V: photons per electron 2.0337e-04
bias 0.0001 V: electrical power 1.9364e-10 W/m^2
bias 0.0001 V: net radiated power 3.2588e-10 W/m^2
bias 0.0001 V: heat from lattice 1.3224e-10 W/m^2
bias 0.0001 V: heat per electron 6.8294e-05 eV
bias 0.3000 V: radiative current 1.1135e-02 A/m^2
bias 0.3000 V: total current 3.4118e-01 A/m^2
bias 0.3000 V: photons per electron 3.2637e-02
bias 0.3000 V: electrical power 1.0235e-01 W/m^2
bias 0.3000 V: net radiated power 9.2147e-03 W/m^2
bias 0.3000 V: heat from lattice -9.3140e-02 W/m^2
bias 0.3000 V: heat per electron -2.7299e-01 eV
bias 0.7000 V: radiative current 5.8999e+04 A/m^2
bias 0.7000 V: total current 5.9757e+04 A/m^2
bias 0.7000 V: photons per electron 9.8731e-01
bias 0.7000 V: electrical power 4.1830e+04 W/m^2
bias 0.7000 V: net radiated power 4.8814e+04 W/m^2
bias 0.7000 V: heat from lattice 6.9843e+03 W/m^2
bias 0.7000 V: heat per electron 1.1688e-01 eV
\end{verbatim}
